# Uphill diffusion and the second law in a ternary alloy: a numerical check

```python
"""Uphill diffusion in a ternary alloy and the second law.

Result under test: carbon can flow toward higher carbon concentration while
the total entropy production (alloy plus heat bath) is positive and equals
the loss of free energy divided by temperature.

Symbols: yc = interstitial carbon per lattice site, ys = slow solute fraction
on the host lattice, 1-ys = host fraction. Energies are in kT, lengths in um,
times in s. W = carbon-solute repulsion. dc, ds, dm = diffusion coefficients
of carbon, solute and host in the lattice frame. Material parameters are rough
values in the regime of carbon in silicon-bearing austenite, except that W is
only about half the repulsion inferred from measurements there.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import solve_ivp, trapezoid
from scipy.optimize import brentq
from scipy.sparse import diags, kron
from scipy.special import erf

T = 1323.0                         # K
KT_EV = const.k * T / const.e
W_EV = 0.60
W = W_EV / KT_EV
SITES = 8.2e22                     # lattice sites per cm3
LENGTH = 400.0                     # um
WELD = 5.0                         # um, standard deviation of initial weld
CM2_TO_UM2 = 1e8
DC, DS, DM = (d * CM2_TO_UM2 for d in (4e-7, 5e-11, 5e-12))
YC_LEFT, YC_RIGHT = 0.019, 0.021
YS_LEFT, YS_RIGHT = 0.050, 0.005
T_UP, T_PLATEAU, T_END = 600.0, 5000.0, 3e7
# Converts an integral over um of entropy per site in k to uJ/(K cm2).
TO_UJ = SITES * 1e-4 * const.k * 1e6


def free_energy(yc, ys, wcc=0.0, wss=0.0):
    """Free energy per lattice site in kT."""
    mix_c = yc * np.log(yc) + (1 - yc) * np.log(1 - yc)
    mix_s = ys * np.log(ys) + (1 - ys) * np.log(1 - ys)
    return mix_c + mix_s + W * yc * ys + wcc * yc**2 / 2 + wss * ys**2 / 2


def potentials(yc, ys, wcc=0.0, wss=0.0):
    """Carbon potential and solute-minus-host potential in kT."""
    return (np.log(yc / (1 - yc)) + W * ys + wcc * yc,
            np.log(ys / (1 - ys)) + W * yc + wss * ys)


def component_potentials(yc, ys):
    """Separate potentials of carbon, solute and host in kT."""
    mu_c, delta = potentials(yc, ys)
    mu_m = free_energy(yc, ys) - yc * mu_c - ys * delta
    return mu_c, mu_m + delta, mu_m


def mobility(yc, ys, dc, ds, dm):
    """Mobility matrix entries in the frame of zero net lattice-atom flux."""
    ym = 1 - ys
    cc = yc * (1 - yc) * dc + yc**2 * (ys * ds + ym * dm)
    cs = -yc * ys * ym * (ds - dm)
    ss = ys * ym * (ym * ds + ys * dm)
    return cc, cs, ss


def make_grid(cells):
    u = np.linspace(-1, 1, cells + 1)
    edges = LENGTH / 2 * np.sinh(4 * u) / np.sinh(4)
    return (edges[1:] + edges[:-1]) / 2, np.diff(edges)


def run(t_end, cells=161, dc=DC, wcc=0.0, wss=0.0):
    """Solve both conservation laws with closed ends."""
    x, width = make_grid(cells)
    step = (1 + erf(x / (np.sqrt(2) * WELD))) / 2
    start = np.concatenate([YC_LEFT + (YC_RIGHT - YC_LEFT) * step,
                            YS_LEFT + (YS_RIGHT - YS_LEFT) * step])
    dx = np.diff(x)

    def rate(_, state):
        yc, ys = state.reshape(2, cells)
        mu_c, delta = potentials(yc, ys, wcc, wss)
        grad_c, grad_d = np.diff(mu_c) / dx, np.diff(delta) / dx
        cc, cs, ss = mobility((yc[1:] + yc[:-1]) / 2,
                              (ys[1:] + ys[:-1]) / 2, dc, DS, DM)
        flux_c = np.pad(-(cc * grad_c + cs * grad_d), 1)
        flux_s = np.pad(-(cs * grad_c + ss * grad_d), 1)
        return np.concatenate([-np.diff(flux_c) / width,
                               -np.diff(flux_s) / width])

    marks = [t for t in (60.0, T_UP, T_PLATEAU) if t <= t_end]
    times = np.unique(np.concatenate([[0.0], np.geomspace(1e-3, t_end, 500),
                                      marks]))
    times = times[times <= t_end]
    band = diags([1, 1, 1], [-1, 0, 1], shape=(cells, cells))
    sparsity = kron(np.ones((2, 2)), band).tocsc()
    answer = solve_ivp(rate, (0, t_end), start, method="BDF", t_eval=times,
                       rtol=1e-7, atol=1e-10, jac_sparsity=sparsity)
    assert answer.success
    profiles = answer.y.T.reshape(len(answer.t), 2, cells)
    return x, width, answer.t, profiles[:, 0], profiles[:, 1]


# Potentials from finite differences of the extensive free energy.
def extensive(amounts):
    c, s, m = amounts
    return (s + m) * free_energy(c / (s + m), s / (s + m))


point = np.array([0.02, 0.03, 0.97])
for i, mu in enumerate(component_potentials(point[0], point[1])):
    shift = np.zeros(3)
    shift[i] = 1e-5
    slope = (extensive(point + shift) - extensive(point - shift)) / 2e-5
    assert abs(slope - mu) < 1e-5

# Derive the matrix from lattice fluxes and a change of frame.
c, s, a, b, m, fc, fd = sp.symbols("c s a b m fc fd", positive=True)
force_m = -(s * fd + c * fc)
force_s = force_m + fd
lat_c = c * (1 - c) * a * fc
lat_s, lat_m = s * b * force_s, (1 - s) * m * force_m
new_c = sp.expand(lat_c - c * (lat_s + lat_m))
new_s = sp.expand(lat_s - s * (lat_s + lat_m))
cc, cs, ss = mobility(c, s, a, b, m)
for derived, formula in ((sp.diff(new_c, fc), cc), (sp.diff(new_c, fd), cs),
                         (sp.diff(new_s, fc), cs), (sp.diff(new_s, fd), ss)):
    assert sp.expand(derived - formula) == 0
det_formula = c * s * (1 - s) * ((1 - c) * a * ((1 - s) * b + s * m)
                                 + c * b * m)
assert sp.expand(cc * ss - cs**2 - det_formula) == 0
heat_lattice = lat_c * fc + lat_s * force_s + lat_m * force_m
assert sp.expand(heat_lattice - new_c * fc - new_s * fd) == 0

# Full diffusion couple.
x, width, times, yc, ys = run(T_END)


def at(t):
    return int(np.argmin(abs(times - t)))


i60, iup, iplat = at(60.0), at(T_UP), at(T_PLATEAU)
mid = len(x) // 2
for profile in (yc, ys):
    amount = profile @ width
    assert np.max(abs(amount / amount[0] - 1)) < 1e-6

# Entropy production from lattice-frame forces of the three components.
mu_c, mu_s, mu_m = component_potentials(yc, ys)
gc, gs, gm = (np.gradient(mu, x, axis=1) for mu in (mu_c, mu_s, mu_m))
terms = [(yc * (1 - yc) * DC * gc**2) @ width,
         (ys * DS * gs**2) @ width, ((1 - ys) * DM * gm**2) @ width]
production = sum(terms)


def to_time(rate, index):
    return trapezoid(rate[:index + 1], times[:index + 1])


energy = free_energy(yc, ys) @ width
loss = energy[0] - energy
for index in (iup, len(times) - 1):
    assert abs(to_time(production, index) / loss[index] - 1) < 0.01
assert np.all(np.diff(energy) < 1e-5 * loss[-1])

# Separate balance of mixing entropy and heat given to the bath.
smix_c = -(yc * np.log(yc) + (1 - yc) * np.log(1 - yc)) @ width
smix_s = -(ys * np.log(ys) + (1 - ys) * np.log(1 - ys)) @ width
heat = -W * (yc * ys) @ width
ds_c, ds_s, q_t = smix_c - smix_c[0], smix_s - smix_s[0], heat - heat[0]
lam_cc, lam_cs, lam_ss = mobility(yc, ys, DC, DS, DM)
flux_c = -(lam_cc * gc + lam_cs * (gs - gm))
slope_c = np.gradient(yc, x, axis=1)
carbon_mixing_rate = -(flux_c * slope_c / (yc * (1 - yc))) @ width
assert abs(to_time(carbon_mixing_rate, iup) / ds_c[iup] - 1) < 0.02
assert ds_c[iup] < 0 < loss[iup]
for index in (0, i60, iup):
    assert flux_c[index, mid] > 0 and slope_c[index, mid] > 0
    assert gc[index, mid] < 0

# Carbon plateau with the solute profile frozen in its initial form.
def frozen_profile(mu, wcc=0.0):
    y = np.full(len(x), 0.02)
    for _ in range(60):
        y = 1 / (1 + np.exp(W * ys[0] + wcc * y - mu))
    return y


def plateau(wcc=0.0):
    total = yc[0] @ width
    mu = brentq(lambda v: frozen_profile(v, wcc) @ width - total, -6, -2)
    return frozen_profile(mu, wcc)


frozen = plateau()
gap_formula = frozen[-1] - frozen[0]
gap = yc[:, -1] - yc[:, 0]
assert abs(gap[iplat] / gap_formula - 1) < 0.01
assert abs(gap[-1]) < 1e-4

# Diffusion matrix, uphill condition and convexity at mean composition.
mean_c, mean_s = (YC_LEFT + YC_RIGHT) / 2, (YS_LEFT + YS_RIGHT) / 2
hessian = np.array([[1 / (mean_c * (1 - mean_c)), W],
                    [W, 1 / (mean_s * (1 - mean_s))]])
p, q, r = mobility(mean_c, mean_s, DC, DS, DM)
diffusion = np.array([[p, q], [q, r]]) @ hessian
critical = diffusion[0, 1] / diffusion[0, 0]
assert abs(critical / (mean_c * (1 - mean_c) * W) - 1) < 0.01
stability = np.linalg.eigvalsh(hessian)
modes = np.sort(np.linalg.eigvals(diffusion).real)
assert stability[0] > 0 and modes[0] > 0

# Dimensionless local state: carbon driven up its own chemical potential.
local = {c: 0.5, s: 0.5, a: 1, b: 10, m: 1, fc: 0.4, fd: 1}
loc_jc, loc_js = (float(f.subs(local)) for f in (new_c, new_s))
part_c, part_s = loc_jc * local[fc], loc_js * local[fd]
lattice_parts = [float(f.subs(local)) for f in
                 (lat_c * fc, lat_s * force_s, lat_m * force_m)]
assert part_c < 0 < part_s and min(lattice_parts) > 0
assert abs(part_c + part_s - sum(lattice_parts)) < 1e-12

# Grid dependence and sizes of neglected effects.
def short_run(**options):
    _, w, _, carbon, solute = run(T_UP, **options)
    extra = {k: options[k] for k in ("wcc", "wss") if k in options}
    g = free_energy(carbon[[0, -1]], solute[[0, -1]], **extra) @ w
    return (g[0] - g[1]) * TO_UJ, carbon[-1, -1] - carbon[-1, 0]


coarse_entropy, coarse_gap = short_run(cells=101)
assert abs(coarse_entropy / (loss[iup] * TO_UJ) - 1) < 0.02
WCC_EV, WSS_EV = 0.70, 1.00
inter_entropy, inter_gap = short_run(wcc=WCC_EV / KT_EV, wss=WSS_EV / KT_EV)
fast_entropy, fast_gap = short_run(dc=1.3 * DC)
assert min(inter_entropy, fast_entropy) > 0
inter_plateau = plateau(WCC_EV / KT_EV)
MODULUS, POISSON, EXPANSION = 1.0e11, 0.3, 0.20
stress_ev = (2 * MODULUS / (1 - POISSON) * EXPANSION**2 * gap_formula
             / (SITES * 1e6) / const.e)
stress_ratio = stress_ev / (W_EV * (YS_LEFT - YS_RIGHT))
heating = q_t[iup] / LENGTH * T / 3     # classical 3k per site; austenite ~4k

print(f"Temperature {T:.0f} K; kT {KT_EV:.4f} eV")
print(f"C-Si repulsion W {W_EV:.2f} eV; W/kT {W:.3f}")
print(f"Site density {SITES:.2e} cm^-3; couple length {LENGTH:.0f} um")
print(f"Initial weld standard deviation {WELD:.1f} um")
print(f"D_C, D_Si, D_host: {DC/1e8:.1e}, {DS/1e8:.1e}, {DM/1e8:.1e} cm2/s")
print(f"Initial y_C left, right: {YC_LEFT:.4f}, {YC_RIGHT:.4f}")
print(f"Initial y_Si left, right: {YS_LEFT:.4f}, {YS_RIGHT:.4f}")
print(f"Diffusion matrix CC, CS: {diffusion[0,0]/1e8:.3e}, "
      f"{diffusion[0,1]/1e8:.3e} cm2/s")
print(f"Diffusion matrix SC, SS: {diffusion[1,0]/1e8:.3e}, "
      f"{diffusion[1,1]/1e8:.3e} cm2/s")
print(f"Critical slope ratio D_CS/D_CC {critical:.4f}")
print(f"Initial slope ratio -dy_C/dy_Si "
      f"{(YC_RIGHT-YC_LEFT)/(YS_LEFT-YS_RIGHT):.4f}")
print(f"Free-energy Hessian eigenvalues/kT {stability[0]:.2f}, "
      f"{stability[1]:.2f}")
print(f"Diffusion eigenvalues {modes[0]/1e8:.3e}, {modes[1]/1e8:.3e} cm2/s")
for label, i in (("0 s", 0), ("60 s", i60), ("600 s", iup)):
    print(f"Weld at {label}: dy_C/dx {slope_c[i,mid]:.3e} um^-1; "
          f"dmu_C/dx {gc[i,mid]*KT_EV*1e3:.4f} meV/um")
    print(f"  carbon flux {flux_c[i,mid]*SITES*1e-4:.3e} atoms/(cm2 s)")
for label, i in (("60 s", i60), ("600 s", iup), ("5000 s", iplat),
                 ("3e7 s", -1)):
    print(f"End y_C at {label}: left {yc[i,0]:.5f}, right {yc[i,-1]:.5f}")
print(f"Frozen-Si formula y_C: left {frozen[0]:.5f}, right {frozen[-1]:.5f}")
for label, i in (("600 s", iup), ("3e7 s", len(times) - 1)):
    print(f"Entropy balance to {label}, in uJ/(K cm2):")
    print(f"  carbon mixing {ds_c[i]*TO_UJ:.4f}")
    print(f"  silicon-host mixing {ds_s[i]*TO_UJ:.4f}")
    print(f"  alloy mixing sum {(ds_c[i]+ds_s[i])*TO_UJ:.4f}")
    print(f"  heat to bath / T {q_t[i]*TO_UJ:.4f}")
    print(f"  total from free-energy loss {loss[i]*TO_UJ:.4f}")
    print(f"  total from integrated fluxes "
          f"{to_time(production,i)*TO_UJ:.4f}")
print("Lattice terms to 600 s C, Si, host: " + ", ".join(
    f"{to_time(v,iup)*TO_UJ:.4f}" for v in terms) + " uJ/(K cm2)")
print("Local model (dimensionless): y_C=y_S=0.5; D_C,D_S,D_M=1,10,1")
print(f"  forces C, S-M: {local[fc]:.3f}, {local[fd]:.3f}; "
      f"fluxes C, S: {loc_jc:.4f}, {loc_js:.4f}")
print(f"  products C, S: {part_c:.4f}, {part_s:.4f}; "
      f"total {part_c+part_s:.4f}")
print("  lattice products C, S, M: " + ", ".join(
    f"{v:.4f}" for v in lattice_parts))
print(f"101-cell grid, total to 600 s {coarse_entropy:.4f} uJ/(K cm2)")
print(f"Added C-C, Si-Si repulsion {WCC_EV:.2f}, {WSS_EV:.2f} eV:")
print(f"  total to 600 s {inter_entropy:.4f} uJ/(K cm2); "
      f"end y_C difference {inter_gap:.5f}")
print(f"  plateau y_C difference {inter_plateau[-1]-inter_plateau[0]:.5f}; "
      f"without C-C {gap_formula:.5f}")
print(f"D_C raised 30%: total to 600 s {fast_entropy:.4f} uJ/(K cm2); "
      f"y_C difference {fast_gap:.5f}")
print(f"Stress inputs: modulus {MODULUS/1e9:.0f} GPa, Poisson {POISSON:.1f}, "
      f"strain per y_C {EXPANSION:.2f}")
print(f"Unrelaxed stress / C-Si driving energy {stress_ratio:.3f}")
print(f"Adiabatic self-heating to 600 s {heating:.4f} K")
print("tests ok")
```

It prints:

```
Temperature 1323 K; kT 0.1140 eV
C-Si repulsion W 0.60 eV; W/kT 5.263
Site density 8.20e+22 cm^-3; couple length 400 um
Initial weld standard deviation 5.0 um
D_C, D_Si, D_host: 4.0e-07, 5.0e-11, 5.0e-12 cm2/s
Initial y_C left, right: 0.0190, 0.0210
Initial y_Si left, right: 0.0500, 0.0050
Diffusion matrix CC, CS: 4.000e-07, 4.126e-08 cm2/s
Diffusion matrix SC, SS: 5.635e-12, 4.864e-11 cm2/s
Critical slope ratio D_CS/D_CC 0.1031
Initial slope ratio -dy_C/dy_Si 0.0444
Free-energy Hessian eigenvalues/kT 35.60, 52.82
Diffusion eigenvalues 4.805e-11, 4.000e-07 cm2/s
Weld at 0 s: dy_C/dx 1.594e-04 um^-1; dmu_C/dx -1.2250 meV/um
  carbon flux 6.907e+16 atoms/(cm2 s)
Weld at 60 s: dy_C/dx 3.488e-04 um^-1; dmu_C/dx -0.0879 meV/um
  carbon flux 4.925e+15 atoms/(cm2 s)
Weld at 600 s: dy_C/dx 3.287e-04 um^-1; dmu_C/dx -0.0172 meV/um
  carbon flux 9.645e+14 atoms/(cm2 s)
End y_C at 60 s: left 0.01899, right 0.02101
End y_C at 600 s: left 0.01807, right 0.02194
End y_C at 5000 s: left 0.01769, right 0.02232
End y_C at 3e7 s: left 0.02000, right 0.02000
Frozen-Si formula y_C: left 0.01769, right 0.02231
Entropy balance to 600 s, in uJ/(K cm2):
  carbon mixing -3.6580
  silicon-host mixing 1.6164
  alloy mixing sum -2.0417
  heat to bath / T 5.5013
  total from free-energy loss 3.4597
  total from integrated fluxes 3.4592
Entropy balance to 3e7 s, in uJ/(K cm2):
  carbon mixing 1.1231
  silicon-host mixing 480.9394
  alloy mixing sum 482.0625
  heat to bath / T -5.2111
  total from free-energy loss 476.8514
  total from integrated fluxes 476.9996
Lattice terms to 600 s C, Si, host: 1.8627, 1.5928, 0.0037 uJ/(K cm2)
Local model (dimensionless): y_C=y_S=0.5; D_C,D_S,D_M=1,10,1
  forces C, S-M: 0.400, 1.000; fluxes C, S: -0.4750, 0.9250
  products C, S: -0.1900, 0.9250; total 0.7350
  lattice products C, S, M: 0.0400, 0.4500, 0.2450
101-cell grid, total to 600 s 3.4595 uJ/(K cm2)
Added C-C, Si-Si repulsion 0.70, 1.00 eV:
  total to 600 s 3.6695 uJ/(K cm2); end y_C difference 0.00361
  plateau y_C difference 0.00413; without C-C 0.00462
D_C raised 30%: total to 600 s 3.5091 uJ/(K cm2); y_C difference 0.00414
Stress inputs: modulus 100 GPa, Poisson 0.3, strain per y_C 0.20
Unrelaxed stress / C-Si driving energy 0.149
Adiabatic self-heating to 600 s 0.0536 K
tests ok
```
